# Surface impedance of a metal with specular reflection (Reuter–Sondheimer)

## Premises and conventions

SI units are used. Fields are the real parts of complex amplitudes times $e^{-i\omega t}$ with $\omega>0$.

1. The metal fills $z>0$. The electric field is $E(z)$ along $x$ and the magnetic field is $H(z)$ along $y$. Both vanish as $z\to\infty$, and $E$, $E'$ and $E''$ are integrable there.
2. The metal is non-magnetic. The current density $J$ of the conduction electrons is kept; displacement current and bound polarisation are dropped.
3. The electrons have charge $-e$, density $n$ and energy $\varepsilon=\hbar^2k^2/2m$. The Fermi surface is a sphere of radius $k_F=(3\pi^2n)^{1/3}$, with speed $v_F=\hbar k_F/m$. The electrons are degenerate: $-\partial f_0/\partial\varepsilon=\delta(\varepsilon-\varepsilon_F)$.
4. The response is linear, and collisions are described by one relaxation time $\tau$.
5. An electron striking the surface $z=0$ reverses $v_z$ and keeps $v_x$ and $v_y$ (specular reflection).

The abbreviations are

$$\sigma_0=\frac{ne^2\tau}{m},\qquad l=v_F\tau,\qquad b=\omega\tau,\qquad w=1-i\omega\tau,\qquad \delta=\sqrt{\frac{2}{\omega\mu_0\sigma_0}} .$$

The surface impedance is $Z=E(0^+)/H(0^+)=R_s+iX_s$.

## Statement

**Conductivity.** For a field varying as $e^{iqz}$ with $q>0$,

$$\sigma(q)=\frac{3\sigma_0}{2w}\left[\frac{(1+s^2)\arctan s}{s^3}-\frac1{s^2}\right],\qquad s=\frac{ql}{w}, \tag{1}$$

with the principal branch of the arctangent, and $\sigma(-q)=\sigma(q)$.

**Impedance.**

$$Z=-\frac{2i\omega\mu_0}{\pi}\int_0^\infty\frac{dq}{q^2-i\omega\mu_0\sigma(q)} . \tag{2}$$

**Extreme anomalous limit.** If $l/\delta\to\infty$ at fixed $\omega\tau$, then $Z/Z_\infty\to1$ with

$$Z_\infty=\frac89\left(\frac{\sqrt3\,\mu_0^2\omega^2l}{16\pi\sigma_0}\right)^{1/3}(1-i\sqrt3). \tag{3}$$

## Proof

### Step 1. Transport equation

Write the distribution as $f=f_0-\varphi\,\partial f_0/\partial\varepsilon$. The magnetic force does no work, so it drops out of the linear equation: $(\mathbf v\times\mathbf B)\cdot\mathbf v=0$. The electric force $-eE$ gives

$$\frac{w}{\tau}\varphi+v_z\frac{\partial\varphi}{\partial z}=-eEv_x . \tag{4}$$

The solution is proportional to $v_x$. It therefore carries no change of density, and relaxation towards $f_0$ conserves the number of electrons.

### Step 2. Specular reflection becomes an even continuation

Continue the fields to $z<0$ by

$$E(-z)=E(z),\qquad \varphi(-z,v_z)=\varphi(z,-v_z).$$

Changing the signs of both $z$ and $v_z$ leaves $v_z\,\partial/\partial z$ unchanged, so (4) holds on both sides. At the surface, premise 5 reads $\varphi(0^+,v_z)=\varphi(0^+,-v_z)$. This is the condition that the continued $\varphi$ has no jump at $z=0$. Hence (4) holds throughout an unbounded metal, and $J(-z)=J(z)$.

### Step 3. Conductivity

Let $E_q=\int_{-\infty}^{\infty}E(z)e^{-iqz}dz$, and likewise for the other quantities. Solutions of (4) with $E=0$ grow exponentially towards one end of the unbounded metal and are excluded. Equation (4) then gives

$$\varphi_q=-\frac{e\tau v_xE_q}{w+iqv_z\tau}.$$

The current is $J=-2e\int v_x\varphi\,(-\partial f_0/\partial\varepsilon)\,d^3k/(2\pi)^3$, the factor 2 counting spin. On the Fermi sphere put $v_z=v_Fu$ and $v_x=v_F\sqrt{1-u^2}\cos\phi$. The radial integration gives $k_F^2/(\hbar v_F)$, and the integral of $\cos^2\phi$ gives $\pi$. Therefore $J_q=\sigma(q)E_q$ with

$$\sigma(q)=\frac{e^2\tau k_F^2v_F}{4\pi^2\hbar}\int_{-1}^{1}\frac{1-u^2}{w+iqlu}\,du
=\frac{3\sigma_0}{4}\int_{-1}^{1}\frac{1-u^2}{w+iqlu}\,du . \tag{5}$$

The second form uses $n=k_F^3/3\pi^2$ and $v_F=\hbar k_F/m$. The part of the integrand odd in $u$ cancels, which leaves

$$\sigma(q)=\frac{3\sigma_0}{4w}\int_{-1}^{1}\frac{1-u^2}{1+s^2u^2}\,du .$$

For real $s>0$, the two elementary integrals

$$\int_{-1}^{1}\frac{du}{1+s^2u^2}=\frac{2\arctan s}{s},\qquad
\int_{-1}^{1}\frac{u^2\,du}{1+s^2u^2}=\frac{2}{s^2}\left(1-\frac{\arctan s}{s}\right)$$

give (1) on subtraction. Both sides are analytic for $\operatorname{Re}s>0$. Since $s=ql(1+ib)/(1+b^2)$ lies in that half-plane, (1) holds for the complex $s$ needed here. As $s\to0$ the bracket tends to $2/3$, so $\sigma(0)=\sigma_0/w$.

### Step 4. Maxwell's equations

For $z>0$, Faraday's and Ampère's laws read

$$E'=i\omega\mu_0H,\qquad -H'=J .$$

Consequently

$$E''+i\omega\mu_0J=0,\qquad Z=i\omega\mu_0\frac{E(0^+)}{E'(0^+)} . \tag{6}$$

The continued $E$ is continuous, while $E'(0^-)=-E'(0^+)$. Integration by parts on each half-line gives

$$\int_{-\infty}^{0^-}E''e^{-iqz}dz+\int_{0^+}^{\infty}E''e^{-iqz}dz=-2E'(0^+)-q^2E_q .$$

The transform of the first equation in (6) is therefore

$$E_q=-\frac{2E'(0^+)}{q^2-i\omega\mu_0\sigma(q)} .$$

Since $\sigma$ is even in $q$, the inverse transform at $z=0$ is

$$E(0)=\frac1{2\pi}\int_{-\infty}^{\infty}E_q\,dq
=-\frac{2E'(0^+)}{\pi}\int_0^\infty\frac{dq}{q^2-i\omega\mu_0\sigma(q)} .$$

Inserting this in (6) gives (2). The bounds in Step 6 show that the denominator has no zero.

### Step 5. Dimensionless form

Define

$$Q=\left(\frac{3\pi\omega\mu_0\sigma_0}{4l}\right)^{1/3},\qquad \lambda=Ql,\qquad q=Qx .$$

The definition of $\delta$ gives

$$\lambda^3=\frac{3\pi}{2}\left(\frac{l}{\delta}\right)^2, \tag{7}$$

so $l/\delta\to\infty$ means $\lambda\to\infty$. Equation (2) becomes

$$Z=-\frac{2i\omega\mu_0}{\pi Q}\,\mathcal I,\qquad
\mathcal I=\int_0^\infty\frac{dx}{x^2-ig(x)},\qquad
g(x)=\frac{4\lambda}{3\pi}\frac{\sigma(Qx)}{\sigma_0} . \tag{8}$$

For fixed $x>0$ and $\lambda\to\infty$, $|s|=\lambda x/|w|$ grows without bound in the right half-plane. There $\arctan s=\pi/2-\arctan(1/s)$, so the bracket in (1), multiplied by $s$, tends to $\pi/2$. Hence

$$\sigma(q)\to\frac{3\pi\sigma_0}{4ql},\qquad g(x)\to\frac1x .$$

The factor $w$ has cancelled, so the relaxation time enters the limit through the ratio $\sigma_0/l$, in which it also cancels.

### Step 6. The limit may be taken under the integral

Write $g=g_1+ig_2$ with real $g_1$ and $g_2$. The denominator in (8) is $x^2+g_2-ig_1$.

*Large $x$.* Put $p=\lambda x$ and $y=b-pu$. The imaginary part of (5) is proportional to $\int_{-1}^{1}(1-u^2)\,y/(1+y^2)\,du$ with a positive factor. Writing $1-u^2=\int_{|u|}^{1}2U\,dU$ and exchanging the integrations turns this integral into

$$\int_0^1 2U\,\frac{1}{2p}\ln\frac{1+(b+pU)^2}{1+(b-pU)^2}\,dU\ \ge 0 .$$

So $g_2\ge0$, and the modulus of the denominator is at least $x^2$.

*Small $x$.* The real part of (5) gives

$$g_1=\frac{\lambda}{\pi}\int_{-1}^{1}\frac{1-u^2}{1+(b-\lambda xu)^2}\,du .$$

The integrand is positive, so $g_1>0$. Take $0<x\le1$ and $\lambda\ge2$, and keep the range $|u|\le1/\lambda$. There $1-u^2\ge3/4$ and $|b-\lambda xu|\le1+b$, so

$$g_1\ge\frac{3}{2\pi\,[1+(1+b)^2]} . \tag{9}$$

The integrand of $\mathcal I$ is thus bounded in modulus by a constant on $0<x\le1$ and by $1/x^2$ beyond. Neither bound depends on $\lambda$, and together they are integrable. The dominated convergence theorem gives

$$\mathcal I\to\int_0^\infty\frac{x\,dx}{x^3-i}
=\int_0^\infty\frac{x^4\,dx}{x^6+1}+i\int_0^\infty\frac{x\,dx}{x^6+1} .$$

### Step 7. The remaining integrals

The standard integral

$$\int_0^\infty\frac{x^{p-1}}{1+x^6}\,dx=\frac{\pi}{6\sin(\pi p/6)},\qquad 0<p<6,$$

with $p=5$ and $p=2$ gives

$$\mathcal I\to\frac{\pi}{3}+\frac{i\pi}{3\sqrt3}=\frac{\pi}{3\sqrt3}(\sqrt3+i).$$

Inserted in (8), this yields

$$Z_\infty=\frac{2\omega\mu_0}{3\sqrt3\,Q}(1-i\sqrt3). \tag{10}$$

Substituting $Q$ gives (3). ∎

## Consequences

Because $\sigma_0/l=e^2k_F^2/(3\pi^2\hbar)$,

$$Q^3=\frac{\mu_0\omega e^2k_F^2}{4\pi\hbar} . \tag{11}$$

In the limit, the metal enters through $k_F$, and both parts of $Z_\infty$ grow as $\omega^{2/3}$. Their ratio is $X_s/R_s=-\sqrt3$. With the time factor $e^{+i\omega t}$, $Z$ is replaced by its complex conjugate.

For comparison, replace $\sigma(q)$ in (2) by its local value $\sigma(0)=\sigma_0/w$. With $\kappa^2=-i\omega\mu_0\sigma_0/w$ and $\operatorname{Re}\kappa>0$, the integral equals $\pi/(2\kappa)$, so

$$Z_{\rm loc}=-\frac{i\omega\mu_0}{\kappa} . \tag{12}$$

## Numerical illustration: a model of potassium at X band

Potassium is represented by a free-electron half-space obeying the premises above. The frequency is 10 GHz. The assumed model parameters are an electron density of 1.4 × 10²² cm⁻³, a mass equal to the free-electron mass, and a relaxation time of 10 ps. The results belong to this model.

The Fermi wavenumber is 7.46 nm⁻¹ and the Fermi speed is 8.63 × 10⁵ m/s. These give

- $l$ = 8.63 µm and $\sigma_0$ = 3.95 × 10⁹ S/m;
- $\omega\tau$ = 0.628 and $\delta$ = 80.1 nm;
- $l/\delta$ = 108, $\lambda$ = 38.0 and $1/Q$ = 227 nm.

The integral $\mathcal I$ is evaluated numerically from $x$ = 10⁻⁵ upwards. By (9), the omitted part has modulus at most 7.6 × 10⁻⁵. The impedances are

| Evaluation | $R_s$ (Ω) | $X_s$ (Ω) |
|---|---|---|
| Full integral (8) | 0.00709 | −0.0123 |
| Anomalous limit (3), in the form (10) | 0.00691 | −0.0120 |
| Local formula (12) | 0.00235 | −0.00426 |

The ratio of the full integral to the limit is 1.026 for $R_s$ and 1.029 for $X_s$. For this model, formula (3) therefore reproduces both parts to within 5 percent. The local formula gives a smaller surface resistance: the full value exceeds it by a factor of 3.02.